# Resonant-Ultrasound Inversion in a Monomial Basis: Conditioning, Truncation and Bias: a program that tests the result

```python
# Result under test: the free vibrations of an elastic parallelepiped follow
# from the Ritz problem  Gamma v = rho omega^2 E v  in monomials of total
# degree <= N; the diagonally normalised Gram matrix has a condition number
# growing like (1+sqrt 2)^(2N); and eigenvector (Hellmann-Feynman) derivatives
# of the frequencies allow the elastic constants to be recovered, with a
# truncation bias amplified along the weakest combination of constants.
# Symbols: half = half-edges (mm), constants = stiffnesses (GPa),
# DENSITY in kg/m^3, eigenvalue = rho omega^2 in GPa/mm^2, frequency in kHz.
# A parity sector (p1,p2,p3) holds u_i with parity p_j + delta_ij along axis j.
import itertools
import numpy as np
from numpy.polynomial import legendre, polynomial
from scipy.linalg import solve_triangular

DENSITY = 5000.0
EDGES = np.array([3.0, 3.5, 4.2])
HALF = EDGES / 2
TRUE = np.array([200.0, 110.0, 70.0])
START = np.array([190.0, 107.0, 74.0])
MODES = 40
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
PARITIES = list(itertools.product((0, 1), repeat=3))
EPS = np.finfo(float).eps

CUBIC = np.zeros((3, 6, 6))
for a in range(3):
    CUBIC[0, a, a] = 1
    CUBIC[2, a + 3, a + 3] = 1
    for b in range(3):
        if a != b:
            CUBIC[1, a, b] = 1


def monomial_tables(order, scale=1.0):
    """One-dimensional integrals on [-1,1] of (scale*x)^n and derivatives."""
    n = np.arange(order + 1)
    total = n[:, None] + n

    def moment(q):
        return np.where((q >= 0) & (q % 2 == 0), 2.0 / (np.maximum(q, 0) + 1), 0.0)

    weight = float(scale) ** total
    slope = n[:, None] * moment(total - 1) * weight
    return {(0, 0): moment(total) * weight, (1, 0): slope, (0, 1): slope.T,
            (1, 1): np.outer(n, n) * moment(total - 2) * weight}


def legendre_tables(order):
    """Same integrals for orthonormal Legendre polynomials, by quadrature."""
    nodes, weights = legendre.leggauss(order + 2)
    norm = np.sqrt(np.arange(order + 1) + 0.5)
    value = legendre.legvander(nodes, order) * norm
    slope = np.array([legendre.legval(nodes, legendre.legder(row))
                      for row in np.eye(order + 1)]).T * norm
    f = (value, slope)
    return {(a, b): (f[a] * weights[:, None]).T @ f[b]
            for a in (0, 1) for b in (0, 1)}


def degrees(order, parity=None):
    return np.array([(l, m, n) for l in range(order + 1)
                     for m in range(order + 1 - l)
                     for n in range(order + 1 - l - m)
                     if parity is None or (l % 2, m % 2, n % 2) == tuple(parity)])


def overlap(tables, rows, cols, drow=None, dcol=None):
    out = 1.0
    for axis in range(3):
        table = tables[(int(axis == drow), int(axis == dcol))]
        out = out * table[np.ix_(rows[:, axis], cols[:, axis])]
    return out


def operators(tables, order, half, patterns, parity=None):
    """Mass matrix and one stiffness matrix for every elastic pattern."""
    sets = [degrees(order, None if parity is None else
                    [(parity[j] + (i == j)) % 2 for j in range(3)])
            for i in range(3)]
    ends = np.cumsum([0] + [len(s) for s in sets])
    part = [slice(ends[i], ends[i + 1]) for i in range(3)]
    mass = np.zeros((ends[-1], ends[-1]))
    stiff = np.zeros((len(patterns), ends[-1], ends[-1]))
    for i in range(3):
        mass[part[i], part[i]] = overlap(tables, sets[i], sets[i])
    for i, j, k, l in itertools.product(range(3), repeat=4):
        factor = patterns[:, VOIGT[i, j], VOIGT[k, l]] / (half[j] * half[l])
        if np.any(factor):
            piece = overlap(tables, sets[i], sets[k], j, l)
            stiff[:, part[i], part[k]] += factor[:, None, None] * piece
    return mass, stiff


def reduced(mass, stiff):
    """Stiffness matrices in a mass-orthonormal basis from one Cholesky factor."""
    chol = np.linalg.cholesky(mass)
    out = []
    for matrix in stiff:
        left = solve_triangular(chol, matrix, lower=True)
        both = solve_triangular(chol, left.T, lower=True)
        out.append((both + both.T) / 2)
    return np.array(out)


def all_sectors(tables, order, half, patterns):
    return [reduced(*operators(tables, order, half, patterns, p)) for p in PARITIES]


def to_khz(eigenvalue):
    return np.sqrt(np.maximum(eigenvalue, 0) * 1e15 / DENSITY) / (2e3 * np.pi)


def spectrum(sectors, constants, count):
    """Lowest nonrigid frequencies and their logarithmic derivatives."""
    levels, slopes = [], []
    for matrices in sectors:
        w, v = np.linalg.eigh(np.tensordot(constants, matrices, 1))
        v = v[:, :count + 6]
        levels.append(w[:count + 6])
        slopes.append(np.array([np.sum(v * (m @ v), axis=0) for m in matrices]).T)
    levels, slopes = np.concatenate(levels), np.concatenate(slopes)
    pick = np.argsort(levels)[6:6 + count]
    return to_khz(levels[pick]), slopes[pick] * constants / (2 * levels[pick][:, None])


def invert(sectors, measured, start, smallest_step=1e-8):
    """Damped Gauss-Newton fit of ln(constants) to ln(frequencies)."""
    logs, damping, accepted = np.log(start), 1e-3, 0
    freq, sens = spectrum(sectors, np.exp(logs), len(measured))
    resid = np.log(measured / freq)
    for _ in range(40):
        normal = sens.T @ sens
        step = np.linalg.solve(normal + damping * np.diag(np.diag(normal)),
                               sens.T @ resid)
        if np.max(np.abs(step)) < smallest_step:
            break
        new_freq, new_sens = spectrum(sectors, np.exp(logs + step), len(measured))
        new_resid = np.log(measured / new_freq)
        if new_resid @ new_resid < resid @ resid:
            logs, sens, resid = logs + step, new_sens, new_resid
            damping, accepted = damping * 0.1, accepted + 1
        else:
            damping *= 10
    return np.exp(logs), np.sqrt(np.mean(resid ** 2)), accepted


def legendre_coefficients(order):
    rows = np.zeros((order + 1, order + 1))
    rows[0, 0] = rows[1, 1] = 1
    for n in range(1, order):
        rows[n + 1, 1:] = (2 * n + 1) * rows[n, :-1]
        rows[n + 1] = (rows[n + 1] - n * rows[n - 1]) / (n + 1)
    return rows


def gram_extremes(order):
    """Normalised Gram matrix: largest eigenvalue, 1/smallest, direct smallest."""
    tables = monomial_tables(order)
    rows = legendre_coefficients(order) * np.sqrt(np.arange(order + 1) + 0.5)[:, None]
    top, inverse, direct = 0.0, 0.0, np.inf
    for parity in ((0, 0, 0), (1, 0, 0), (1, 1, 0), (1, 1, 1)):
        s = degrees(order, parity)
        gram = overlap(tables, s, s)
        size = np.sqrt(np.diag(gram))
        eig = np.linalg.eigvalsh(gram / np.outer(size, size))
        factor = size * np.prod([rows[np.ix_(s[:, j], s[:, j])] for j in range(3)], axis=0)
        top, direct = max(top, eig[-1]), min(direct, eig[0])
        inverse = max(inverse, np.linalg.eigvalsh(factor.T @ factor)[-1])
    return top, inverse, direct


rng = np.random.default_rng(7)

# Strain energy of a random cubic displacement field in a triclinic crystal.
root = rng.normal(size=(6, 6))
triclinic = root @ root.T + 5 * np.eye(6)
mass, stiff = operators(monomial_tables(3), 3, HALF, triclinic[None])
vector = rng.normal(size=len(mass))
index = degrees(3)
x, w = legendre.leggauss(5)
grid = np.meshgrid(x, x, x, indexing="ij")
grad = np.zeros((3, 3, 5, 5, 5))
for i in range(3):
    coef = np.zeros((4, 4, 4))
    coef[tuple(index.T)] = vector[i * len(index):(i + 1) * len(index)]
    for j in range(3):
        grad[i, j] = polynomial.polyval3d(*grid, polynomial.polyder(coef, axis=j)) / HALF[j]
strain = np.array([grad[0, 0], grad[1, 1], grad[2, 2], grad[1, 2] + grad[2, 1],
                   grad[0, 2] + grad[2, 0], grad[0, 1] + grad[1, 0]])
density = np.einsum("aijk,ab,bijk->ijk", strain, triclinic, strain)
energy = np.einsum("ijk,i,j,k->", density, w, w, w)
assert abs(vector @ stiff[0] @ vector / energy - 1) < 1e-11
levels = np.linalg.eigvalsh(reduced(mass, stiff)[0])
assert np.max(np.abs(levels[:6])) < 1e-10 * levels[-1] < 1e-4 * levels[6]

# Parity sectors reproduce the undivided problem.
whole = reduced(*operators(monomial_tables(5), 5, HALF, CUBIC))
whole = np.linalg.eigvalsh(np.tensordot(TRUE, whole, 1))
split = np.sort(np.concatenate([np.linalg.eigvalsh(np.tensordot(TRUE, m, 1))
                for m in all_sectors(monomial_tables(5), 5, HALF, CUBIC)]))
assert np.max(np.abs(whole - split)) < 1e-10 * whole[-1]

# Eigenvector derivatives for nine orthorhombic constants against differences.
pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1), (3, 3), (4, 4), (5, 5)]
NINE = np.zeros((9, 6, 6))
for p, (a, b) in enumerate(pairs):
    NINE[p, a, b] = NINE[p, b, a] = 1
nine = np.array([200., 230., 180., 90., 80., 100., 60., 70., 85.])
worst_derivative, h = 0.0, 1e-5
for matrices in all_sectors(monomial_tables(6), 6, HALF, NINE):
    w0, v0 = np.linalg.eigh(np.tensordot(nine, matrices, 1))
    keep = np.where(w0 > 1e-3)[0][:5]
    for p in range(9):
        shift = nine * h * (np.arange(9) == p)
        up = np.linalg.eigvalsh(np.tensordot(nine + shift, matrices, 1))
        down = np.linalg.eigvalsh(np.tensordot(nine - shift, matrices, 1))
        formula = nine[p] * np.sum(v0 * (matrices[p] @ v0), axis=0)
        gap = ((up - down) / (2 * h) - formula)[keep] / (2 * w0[keep])
        worst_derivative = max(worst_derivative, np.max(np.abs(gap)))
assert worst_derivative < 2e-5

print("edges (mm):", *EDGES, " density (kg/m3):", DENSITY)
print("C11 C12 C44 (GPa):", *TRUE)
print(f"largest derivative error, 9 constants: {worst_derivative:.1e}")

# Exact free-face mode of a cubic crystal with a square cross-section.
side = EDGES[0]
square = np.array([side, side, EDGES[2]]) / 2
exact = np.sqrt((TRUE[0] - TRUE[1]) * 1e9 / DENSITY) / (2 * side * 1e-3) / 1e3
print(f"exact mode, section {side} x {side} mm: {exact:.6f} kHz")
lame_errors = []
for order in (6, 8, 10, 12):
    matrices = reduced(*operators(monomial_tables(order), order, square, CUBIC, (0, 0, 0)))
    w0, v0 = np.linalg.eigh(np.tensordot(TRUE, matrices, 1))
    near = np.argmin(np.abs(to_khz(w0) - exact))
    lame_errors.append(abs(to_khz(w0[near]) / exact - 1))
    print(f"  N={order:2d} relative error {lame_errors[-1]:.1e}")
assert lame_errors[-1] < 1e-8 and lame_errors[0] > lame_errors[1] > lame_errors[2]
mode = v0[:, near]
found = np.array([mode @ m @ mode for m in matrices]) * TRUE / (2 * w0[near])
expected = np.array([TRUE[0], -TRUE[1], 0]) / (2 * (TRUE[0] - TRUE[1]))
assert np.max(np.abs(found - expected)) < 1e-6
print("  its dlnf/dlnC (C11 C12 C44):", *[f"{s + 0.0:.5f}" for s in found])

# Convergence of the example from above, in the Legendre form of the basis.
print("N, basis size 3R, frequencies of modes 1, 10, 40 (kHz)")
previous = None
for order in (6, 8, 10, 12, 14, 16):
    freq, sens = spectrum(all_sectors(legendre_tables(order), order, HALF, CUBIC), TRUE, MODES)
    if previous is not None:
        assert np.all(freq <= previous * (1 + 1e-10))
        last_change = np.max(previous / freq - 1)
    previous = freq
    print(f"  {order:2d} {3 * len(degrees(order)):5d}",
          *[f"{freq[k]:.4f}" for k in (0, 9, 39)])
data, data_sens = freq, sens
print(f"largest relative change N=14 to 16, 40 modes: {last_change:.1e}")
assert np.max(np.abs(sens.sum(axis=1) - 0.5)) < 1e-9
print("mode, f (kHz), dlnf/dlnC11, /dlnC12, /dlnC44")
for k in range(8):
    print(f"  {k + 1} {data[k]:.3f}", *[f"{s:.4f}" for s in sens[k]])

# Conditioning of the monomials and the rounding error of the frequencies.
print("N, condition number, growth per order, error of 10 lowest, of all")
last = None
for order in (8, 12, 16, 20, 24):
    top, inverse, direct = gram_extremes(order)
    kappa = top * inverse
    s = degrees(order)
    peak = np.sum(np.abs(legendre_coefficients(order)[order]))
    lower = peak ** 2 / (order // 2 + 1)
    upper = 8 * np.sum(np.prod(s + 0.5, axis=1) * (1 + np.sqrt(2)) ** (2.0 * s.sum(axis=1)))
    assert lower <= inverse <= upper and 1 <= top <= len(s)
    if order == 8:
        assert abs(direct * inverse - 1) < 1e-6
    crystal = np.tensordot(TRUE, CUBIC, 1)[None]
    good = np.linalg.eigvalsh(reduced(*operators(
        legendre_tables(order), order, HALF, crystal, (0, 0, 0)))[0])
    try:
        poor = np.linalg.eigvalsh(reduced(*operators(
            monomial_tables(order), order, HALF, crystal, (0, 0, 0)))[0])
        error = np.abs(to_khz(poor) / to_khz(good) - 1)
        assert np.max(error[:10]) < 10 * EPS * kappa
        note = f"{np.max(error[:10]):.1e} {np.max(error):.1e}"
    except np.linalg.LinAlgError:
        note = "no Cholesky factor"
    growth = "  - " if last is None else f"{(kappa / last) ** 0.25:.2f}"
    last = kappa
    print(f"  {order:2d} {kappa:.2e} {growth} {note}")

failed = None
for order in range(8, 32, 2):
    tables = monomial_tables(order)
    try:
        for parity in PARITIES:
            s = degrees(order, parity)
            np.linalg.cholesky(overlap(tables, s, s))
    except np.linalg.LinAlgError:
        failed = order
        break
assert failed is not None
top, inverse, direct = gram_extremes(failed)
assert len(degrees(failed)) * EPS * top * inverse > 1
print(f"first even N without Cholesky factor: {failed}, condition {top * inverse:.1e}")

norms = []
for order in (100, 200):
    n = np.arange(order + 1)
    rows = legendre_coefficients(order) * np.sqrt(n + 0.5)[:, None] * np.sqrt(1 / (n + 0.5))
    norms.append(np.linalg.norm(rows, 2))
rate = (norms[1] / norms[0]) ** (2 / 100)
limit = (1 + np.sqrt(2)) ** 2
assert abs(rate / limit - 1) < 0.03
print(f"1D growth per order, N=100 to 200: {rate:.3f}; limit {limit:.3f}")

# A change of length unit alters the raw conditioning but not the frequencies.
plain_mass, plain_stiff = operators(monomial_tables(10), 10, HALF, crystal, (0, 0, 0))
unit_mass, unit_stiff = operators(monomial_tables(10, 2.0 ** -10), 10, HALF, crystal, (0, 0, 0))
plain = to_khz(np.linalg.eigvalsh(reduced(plain_mass, plain_stiff)[0]))
other = to_khz(np.linalg.eigvalsh(reduced(unit_mass, unit_stiff)[0]))
unit_change = np.max(np.abs(other / plain - 1))
spread = np.max(np.diag(unit_mass)) / np.min(np.diag(unit_mass))
assert unit_change < 1e-10 and spread > 1e30
print(f"lengths scaled by 2^-10, N=10: diagonal spread {spread:.1e}")
print(f"  largest relative frequency change {unit_change:.1e}")

# Inversion of the synthetic frequencies with monomials of several orders.
# The linear bias formula uses only the truncated spectrum at the true constants;
# the bias itself comes from the complete nonlinear fit started elsewhere.
singular, directions = np.linalg.svd(data_sens, full_matrices=False)[1:]
weak = directions[-1] * np.sign(directions[-1][0])
print("singular values of S:", *[f"{s:.4f}" for s in singular])
print("weakest direction (lnC11 lnC12 lnC44):", *[f"{d:.4f}" for d in weak])
print("start C11 C12 C44 (GPa):", *START)
print("N, fitted C11 C12 C44 (GPa), rms misfit, steps, bias, linear bias (%)")
misfits, biases, mismatch = [], {}, {}
for order in (6, 8, 10, 12, 14):
    sectors = all_sectors(monomial_tables(order), order, HALF, CUBIC)
    if order == 8:
        noise_model = sectors
    fit, misfit, steps = invert(sectors, data, START)
    truncated, slope = spectrum(sectors, TRUE, MODES)
    linear = np.linalg.lstsq(slope, np.log(data / truncated), rcond=None)[0]
    bias = np.log(fit / TRUE)
    misfits.append(misfit)
    biases[order] = bias
    mismatch[order] = np.linalg.norm(bias - linear) / np.linalg.norm(bias)
    print(f"  {order:2d}", *[f"{c:.4f}" for c in fit], f"{misfit:.1e} {steps}",
          f"{100 * np.linalg.norm(bias):.4f} {100 * np.linalg.norm(linear):.4f}")
assert np.all(np.diff(misfits) < 0)
assert mismatch[12] < 0.25 and mismatch[14] < 0.10
assert np.max(np.abs(biases[14])) < 1e-3
share = abs(biases[12] @ weak) / np.linalg.norm(biases[12])
assert share > 0.95
print(f"share of N=12 bias along weakest direction: {share:.4f}")

# Scatter of complete nonlinear fits against the predicted covariance.
sigma, trials = 2e-4, 60
clean, sens = spectrum(noise_model, TRUE, MODES)
information = sens.T @ sens
deviations = []
for _ in range(trials):
    noisy = np.sort(clean * np.exp(sigma * rng.normal(size=MODES)))
    deviations.append(np.log(invert(noise_model, noisy, TRUE, 1e-6)[0] / TRUE))
deviations = np.array(deviations)
ratio = np.mean(np.einsum("ti,ij,tj->t", deviations, information, deviations)) / (3 * sigma ** 2)
assert abs(ratio - 1) < 0.4
print(f"frequency noise {100 * sigma:.3f} %, {trials} fits, N=8")
for count in (10, MODES):
    part = sens[:count]
    predicted = 100 * sigma * np.sqrt(np.diag(np.linalg.inv(part.T @ part)))
    print(f"  predicted errors, {count} modes (%):", *[f"{e:.4f}" for e in predicted])
print("  observed rms, 40 modes (%):",
      *[f"{100 * e:.4f}" for e in np.sqrt(np.mean(deviations ** 2, axis=0))])
print(f"  observed/predicted variance: {ratio:.3f}")
print("tests ok")
```

Output:

```
edges (mm): 3.0 3.5 4.2  density (kg/m3): 5000.0
C11 C12 C44 (GPa): 200.0 110.0 70.0
largest derivative error, 9 constants: 1.3e-09
exact mode, section 3.0 x 3.0 mm: 707.106781 kHz
  N= 6 relative error 1.2e-04
  N= 8 relative error 2.3e-07
  N=10 relative error 2.0e-10
  N=12 relative error 2.1e-14
  its dlnf/dlnC (C11 C12 C44): 1.11111 -0.61111 0.00000
N, basis size 3R, frequencies of modes 1, 10, 40 (kHz)
   6   252 396.4344 635.6081 1248.0503
   8   495 395.8126 633.3916 1115.2722
  10   858 395.7176 633.0408 1113.1256
  12  1365 395.7063 633.0053 1112.7771
  14  2040 395.7038 633.0013 1112.7457
  16  2907 395.7032 633.0001 1112.7367
largest relative change N=14 to 16, 40 modes: 3.9e-05
mode, f (kHz), dlnf/dlnC11, /dlnC12, /dlnC44
  1 395.703 0.0174 -0.0095 0.4921
  2 443.622 0.9245 -0.4902 0.0657
  3 471.713 0.9086 -0.4762 0.0676
  4 538.568 1.0998 -0.5999 0.0001
  5 568.019 0.0709 -0.0386 0.4677
  6 594.449 0.9737 -0.5237 0.0500
  7 600.323 0.1283 -0.0668 0.4385
  8 603.961 1.0878 -0.5920 0.0042
N, condition number, growth per order, error of 10 lowest, of all
   8 4.40e+05   -  1.1e-14 7.6e-14
  12 6.41e+08 6.18 1.9e-14 3.9e-11
  16 9.41e+11 6.19 1.1e-13 5.9e-08
  20 1.35e+15 6.16 2.7e-13 3.5e-05
  24 1.91e+18 6.13 3.6e-11 6.9e-02
first even N without Cholesky factor: 26, condition 7.1e+19
1D growth per order, N=100 to 200: 5.768; limit 5.828
lengths scaled by 2^-10, N=10: diagonal spread 1.5e+50
  largest relative frequency change 0.0e+00
singular values of S: 4.8843 1.3688 0.1146
weakest direction (lnC11 lnC12 lnC44): 0.4614 0.8871 -0.0137
start C11 C12 C44 (GPa): 190.0 107.0 74.0
N, fitted C11 C12 C44 (GPa), rms misfit, steps, bias, linear bias (%)
   6 184.9756 94.6073 63.6852 2.9e-02 10 19.4323 15.3825
   8 199.7878 110.3050 69.7221 4.4e-03 9 0.4962 1.0305
  10 199.2778 109.2767 69.9344 5.1e-04 8 0.7582 0.7804
  12 199.8298 109.8269 69.9927 7.0e-05 7 0.1793 0.1804
  14 199.9899 109.9904 69.9986 9.3e-06 6 0.0103 0.0103
share of N=12 bias along weakest direction: 0.9973
frequency noise 0.020 %, 60 fits, N=8
  predicted errors, 10 modes (%): 0.1880 0.3537 0.0234
  predicted errors, 40 modes (%): 0.0681 0.1308 0.0144
  observed rms, 40 modes (%): 0.0680 0.1356 0.0131
  observed/predicted variance: 1.126
tests ok
```
